# Why exchange stiffens doped graphene but softens a dilute electron gas

At an electron density of $10^{12}$ cm$^{-2}$, a model of graphene on silicon dioxide has $d\mu/dn=4.96$ eV nm² without exchange and 8.37 eV nm² with it. In a GaAs-like quantum well at $2\times10^{10}$ cm$^{-2}$ the same approximation takes $d\mu/dn$ from 3.57 to $-2.72$ eV nm². The interaction is repulsive in both, and exchange between electrons of one band lowers the energy in both. The opposite outcomes come from the power of density in the kinetic energy and from graphene's filled valence band.

## 1. What is being compared

The inverse compressibility here means $d\mu/dn$ at zero temperature, with the uniform Hartree term removed. The interaction is $e^2/(\kappa r)$, where $e^2=1.440$ eV nm includes the factor $1/4\pi\epsilon_0$. In two dimensions its transform is $V(q)=2\pi e^2/(\kappa q)$. For $g$ equally filled spin and valley flavours,

$$n=\frac{gk_F^2}{4\pi},\qquad \frac{d\mu}{dn}=\frac{2\pi}{gk_F}\frac{d\mu}{dk_F}.$$

Exchange acts within a flavour. Its energy is a double sum over occupied states with a prefactor $-\frac12$. Adding an electron at $k_F$ changes either member of each pair, which cancels the $\frac12$, so $\mu=\varepsilon(k_F)+\Sigma(k_F)$, where $\Sigma$ is the exchange self-energy.

The orbitals do not change if the symmetry is unbroken. In the parabolic gas they are plane waves. In graphene the exchange matrix must, by rotation and reflection symmetry, have the form $a(k)+b(k)\,\boldsymbol\sigma\cdot\hat{\mathbf k}$. This commutes with the band Hamiltonian $\hbar v\,\boldsymbol\sigma\cdot\mathbf k$.

## 2. The parabolic gas: one band

Place polar coordinates $(q,\varphi)$ at a point on the Fermi circle, with $\varphi$ measured from the inward normal. A point lies inside the circle if $k_F^2+q^2-2k_Fq\cos\varphi<k_F^2$, that is $q<2k_F\cos\varphi$. The area element $q\,dq\,d\varphi$ cancels the $1/q$ of the interaction:

$$\Sigma(k_F)=-\frac{e^2}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\varphi\,d\varphi=-\frac{2e^2k_F}{\pi\kappa}.$$

Adding $\hbar^2k_F^2/2m$, differentiating and multiplying by $2\pi/(gk_F)$ gives

$$\frac{d\mu}{dn}=\frac{2\pi\hbar^2}{gm}-\frac{4e^2}{\kappa gk_F}.$$

The kinetic term is constant, while the exchange term grows as $1/k_F$ on dilution. The sum is negative when $k_Fa_B^*<2/\pi$, with $a_B^*=\kappa\hbar^2/(me^2)$. Defining $r_s$ by $n=1/(\pi r_s^2a_B^{*2})$ gives $k_Fa_B^*=2/(\sqrt g\,r_s)$, so the condition is $r_s>\pi/\sqrt g$. This is 2.22 for two spins and 3.14 for a polarized gas.

The polarized state matters because, with exchange but no correlation, it becomes favourable first. The mean kinetic energy is $\hbar^2k_F^2/4m$. Since $\mu_x\propto n^{1/2}$, the mean exchange energy is $\frac23\mu_x$. In units of $e^2/(\kappa a_B^*)$ the energy per electron is

$$\frac{E}{N}=\frac{1}{g r_s^2}-\frac{8}{3\pi\sqrt g\,r_s}.$$

Equating $g=1$ and $g=2$ gives $1/(2r_s)=(8/3\pi)(1-1/\sqrt2)$, or $r_s=2.01$. Beyond this the polarized state is the lower of the two, and its $d\mu/dn$ turns negative at $r_s=\pi$.

The model well is given the inputs $m=0.067\,m_e$ and $\kappa=12.9$, close to GaAs. Then $a_B^*=10.19$ nm, $r_s=3.92$ and $k_F=0.03545$ nm$^{-1}$ for two spins. The two terms are $3.573-6.298=-2.725$ eV nm². For the polarized gas they are $7.146-8.906=-1.760$ eV nm². Both are negative.

## 3. Graphene: the added electrons alone

Two Dirac states whose momenta differ by an angle $\theta$ have squared overlap $(1+\cos\theta)/2$ in the same band and $(1-\cos\theta)/2$ in opposite bands. With $q=|\mathbf k-\mathbf p|$ and $k=k_F$, the added electrons give

$$\Sigma_{\rm add}=-\frac{e^2}{\kappa}\int_{p<k_F}\frac{d^2p}{2\pi}\,\frac{1+\cos\theta}{2q}.$$

The 1 in the numerator gives half the parabolic result, $-e^2k_F/(\pi\kappa)$. For the cosine, use the same polar coordinates and put $q=k_F\cos\varphi+s$. Then

$$p^2=s^2+k_F^2\sin^2\varphi,\qquad p\cos\theta=k_F-q\cos\varphi=k_F\sin^2\varphi-s\cos\varphi,$$

with $s$ running from $-k_F\cos\varphi$ to $k_F\cos\varphi$. The odd term drops out, leaving

$$\int_{p<k_F}\frac{d^2p}{2\pi}\frac{\cos\theta}{q}=\frac{2k_F}{\pi}\int_0^{\pi/2}\sin^2\varphi\;\mathrm{arsinh}(\cot\varphi)\,d\varphi.$$

Integrate by parts, with $(\varphi-\sin\varphi\cos\varphi)/2$ as the antiderivative of $\sin^2\varphi$. The derivative of the other factor is $-1/\sin\varphi$, and the boundary terms vanish. The angular integral becomes $\frac12\int_0^{\pi/2}(\varphi/\sin\varphi-\cos\varphi)\,d\varphi$. Substituting $t=\tan(\varphi/2)$ turns its first part into $2\int_0^1(\arctan t/t)\,dt=2G$, where $G=0.91597$ is Catalan's constant. The angular integral is therefore $(2G-1)/2$, and

$$\Sigma_{\rm add}=-\frac{e^2k_F}{\kappa}\left[\frac1\pi+\frac{2G-1}{2\pi}\right]=-\frac{2G+1}{2\pi}\frac{e^2k_F}{\kappa}=-0.451\,\frac{e^2k_F}{\kappa}.$$

This lowers $d\mu/dn$, as in the parabolic gas. The difference is that the kinetic energy $\hbar vk_F$ now has the same power of $k_F$. With $\alpha=e^2/(\kappa\hbar v)$, these two pieces give

$$\left(\frac{d\mu}{dn}\right)_{\text{no sea}}=\frac{2\pi\hbar v}{gk_F}(1-0.451\,\alpha).$$

Dilution cannot change this sign; only $\alpha>2.22$ makes it negative. Linear dispersion thus removes the parabolic route to a negative value, but it does not explain an increase. With the band velocity used below and $\kappa=1$, $\alpha$ would be 2.57, and this truncated model would be negative at every density.

## 4. Graphene: the filled sea

The valence states below a momentum cutoff $\Lambda$ give a conduction electron

$$\Sigma_{\rm sea}(k)=-\frac{e^2}{\kappa}\int_{p<\Lambda}\frac{d^2p}{2\pi}\,\frac{1-\cos\theta}{2q}.$$

In polar coordinates about $\mathbf k$, the integral of $1/(2\pi q)$ is the mean distance from $\mathbf k$ to the cutoff circle, $\Lambda-k^2/(4\Lambda)+\dots$. To leading order it contributes the constant $-e^2\Lambda/(2\kappa)$.

For the cosine, use elliptic coordinates with foci at $\mathbf p=0$ and $\mathbf p=\mathbf k$:

$$p+q=k\cosh u,\qquad p-q=k\cos\nu,\qquad d^2p=pq\,du\,d\nu.$$

Since $\cos\theta=(p^2+k^2-q^2)/(2pk)$ and $p^2-q^2=k^2\cosh u\cos\nu$,

$$d^2p\,\frac{\cos\theta}{q}=\frac k2(1+\cosh u\cos\nu)\,du\,d\nu.$$

The cutoff $p=\Lambda$ sets an upper limit $M(\nu)$ with $\cosh M=2\Lambda/k-\cos\nu$. The $u$ integral is $M+\sinh M\cos\nu$. For $\Lambda\gg k$, $M\simeq\ln(4\Lambda/k)$ up to terms that vanish with $k/\Lambda$, and $\sinh M\simeq2\Lambda/k-\cos\nu$. Over $\nu$ from 0 to $2\pi$, the term in $2\Lambda/k$ averages to zero and $-\cos^2\nu$ gives $-\pi$. The total is $2\pi\ln(4\Lambda/k)-\pi$, so

$$\Sigma_{\rm sea}(k)=\frac{e^2}{\kappa}\left\{-\frac\Lambda2+\frac k4\left[\ln\frac{4\Lambda}{k}-\frac12\right]\right\}.$$

The sea lowers every conduction state, but it lowers states farther from the Dirac point less. At finite $k$ the nearest valence states, with $\theta\approx0$, are nearly orthogonal to the electron and give it little exchange energy. This loss steepens the cone.

## 5. Weighing the pieces

Adding and differentiating with respect to $k_F$ gives

$$\frac{d\mu}{dn}=\frac{2\pi}{gk_F}\left[\hbar v+\frac{e^2}{\kappa}\beta\right],\qquad \beta=\frac14\left[\ln\frac{4\Lambda}{k_F}-\frac32\right]-\frac{2G+1}{2\pi}.$$

Exchange raises $d\mu/dn$ when $\beta>0$, which this leading-order formula places at $\Lambda/k_F>6.80$. A sharp cutoff treated without the expansion gives 5.81, so the crossover is only roughly located. Light doping is a condition of the result.

A lattice calculation fixes $\Lambda$. In the nearest-neighbour honeycomb model, let $\hat u(\mathbf k)$ be the phase of the sum of Bloch factors to the three neighbours. The filled valence band has intersublattice density matrix $\hat u/2$. With Fourier coefficients $\hat u_{\mathbf R}$ and sublattice offset $\boldsymbol\tau$, exchange shifts a conduction state, apart from a constant on-site term, by

$$\delta\varepsilon(\mathbf k)=\frac{e^2}{2\kappa}\,\mathrm{Re}\left[\hat u^*(\mathbf k)\sum_{\mathbf R}\frac{\hat u_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}}{|\mathbf R+\boldsymbol\tau|}\right].$$

Same-sublattice coherence between different sites vanishes at neutrality. This sum has no momentum cutoff. Near the Dirac point its logarithm has coefficient 0.2500, against the derived $\frac14$. Let $a$ be the lattice constant. Matching this shift to the $k$-dependent part of $\Sigma_{\rm sea}$ at a distance $0.05/a$ from the Dirac point, averaged over two opposite directions to cancel trigonal warping (singly they give 4.01 and 4.13), gives $\Lambda a=4.073$ on a 1200 × 1200 mesh and 4.071 on a 600 × 600 mesh. With $a=0.246$ nm, $\Lambda=16.6$ nm$^{-1}$.

For the example $v=0.85\times10^6$ m/s, $\kappa=2.45$, $\alpha=1.05$ and $k_F=0.1772$ nm$^{-1}$. The sea contributes 1.106 to $\beta$ and the added electrons $-0.451$, leaving 0.655. In $d\mu/dn$, with $g=4$, this reads

$$4.96\ (\text{band})+5.76\ (\text{sea})-2.35\ (\text{added electrons})=8.37\ \text{eV nm}^2.$$

At fixed $v$ and $\kappa$, the ratio to the band value is 1.99 at $10^{11}$, 1.69 at $10^{12}$ and 1.39 at $10^{13}$ cm$^{-2}$. Dilution strengthens the increase through the logarithm. The formula puts $\beta=0$ near $2\times10^{14}$ cm$^{-2}$, where neither the cone nor the expansion is reliable.

## 6. Opening a gap

Replace the cone by $\sqrt{(\hbar vk)^2+\Delta^2}$, keep $\alpha=1.05$ and evaluate exchange to first order. With $k_F$ in units of $\Delta/\hbar v$ and a cutoff of 200, the slope $d\mu/d(\hbar vk_F)$ is $-0.63$ at $k_F=0.05$ and $+1.38$ at $k_F=5$. Without the gap it is $+2.67$ at $k_F=0.05$.

The gap makes the band bottom parabolic and the orbitals smooth at $k=0$. The band energy and the sea's shift then both start as $k^2$, so their slopes vanish at the bottom. Exchange among the added electrons has the finite slope $-2\alpha/\pi=-0.67$ there, so it sets the sign. At low density the positive sign in graphene therefore depends on the gapless cone, not merely on the presence of a valence band. At larger $k_F$ the sign is positive again. These slopes keep the bare orbitals, which a gap no longer protects. Solved self-consistently with the same cutoff, exchange enlarges the gap at the Fermi surface to about $11\Delta$ at low density. The slope is then $-0.71$ at $k_F=0.05$, still $-0.05$ at $k_F=2$ and $+0.75$ at $k_F=5$. It approaches the gapless value only by $k_F=15$, where it is 1.14 against 1.20.

## 7. Quantum capacitance and real devices

The quantum capacitance is the squared elementary charge times $dn/d\mu$, or 16.02 µF/cm² divided by $d\mu/dn$ in eV nm². Exchange lowers graphene's from 3.23 to 1.91 µF/cm². The well's is $-5.88$ µF/cm², but it acts in series with a gate. A gate at $d=100$ nm adds $4\pi e^2d/\kappa=140.3$ eV nm² to $d\mu/dn$. The total stays positive, and the capacitance rises from the geometric 114.2 to 116.5 nF/cm².

The graphene parameters are rough values for a sheet on SiO2 under air. Inducing this density with a gate takes an oxide field of 0.46 MV/cm, far below a rough breakdown field of 10 MV/cm. The velocity must be a band value without exchange; a measured velocity already contains some of the increase. Of the corrections estimated here for graphene, screening is the largest. The neutral sea has static polarizability $gq/(16\hbar v)$, hence a screening factor $1+\pi g\alpha/8=2.65$. Dividing the exchange term by it gives a crude 6.2 eV nm², still above the band value. Softening the Coulomb interaction over 0.1 nm lowers the unscreened result by 0.44 eV nm². At 300 K, $k_BT$ is 0.26 of the band Fermi energy, so the zero-temperature number is approximate there. Disorder is omitted and matters most at low density.

The well's negative value needs a low density, and the zero-temperature numbers apply only well below its Fermi temperature of about 8 K. At $2\times10^{11}$ cm$^{-2}$ the two-spin exchange term shrinks by $\sqrt{10}$ and $d\mu/dn$ is $+1.58$ eV nm². At the density used, the AMGB correlation functional for the unpolarized gas adds $-1.12$ eV nm². A 10 nm thickness weakens exchange and adds $+0.66$ with the full form factor of a hard-walled well ($+0.72$ to first order in the thickness), and exchange through gate images adds $+0.03$. The unpolarized estimate becomes about $-3.1$ eV nm². In the polarized state the full form factor adds about $+1.3$ and leaves only about $-0.5$ eV nm² before correlation, so that sign is not secure. Correlation also reverses the order of the two states: with the AMGB functional the unpolarized one is lower in energy at this density. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Parabolic sign change, g=2: rs = 2.2214
Parabolic sign change, polarized: rs = 3.1416
HF polarization crossing: rs = 2.011
Catalan constant G = 0.915966
Added-electron part of Sigma/(e2 kF/kappa) = -0.45072
beta at Lambda/kF=1000: quadrature 1.24805, formula 1.24780
beta=0 at Lambda/kF: formula 6.798, sharp cutoff 5.809
Lattice coefficient of logarithm = 0.2500
Lambda*a: mesh 1200 4.0726, mesh 600 4.0713
Lambda*a with 0.1 nm Coulomb softening = 2.9157
Gapped slope/(hbar v): kF=0.05 -0.631, kF=5 1.383
Massless slope/(hbar v), kF=0.05: 2.675
(last two lines: kF in gap/(hbar v), cutoff 200)
GRAPHENE: a = 0.246 nm, v = 8.50e+05 m/s, kappa = 2.45
e2 = 1.43996 eV nm, hbar v = 0.5595 eV nm, alpha = 1.0505
Lambda = 16.555 1/nm; beta=0 density ~ 1.89e+14 cm^-2
n=1e+11 cm^-2: kF=0.0560 1/nm, beta=0.9429, bare=15.679, HF=31.210 eV nm2
n=1e+12 cm^-2: kF=0.1772 1/nm, beta=0.6551, bare=4.958, HF=8.370 eV nm2
n=1e+13 cm^-2: kF=0.5605 1/nm, beta=0.3673, bare=1.568, HF=2.173 eV nm2
At 1e12 cm^-2: HF/bare = 1.6882
Cq: bare 3.231, HF 1.914 uF/cm2
Without sea: dmu/dn = 2.611 eV nm2
Without sea, negative only for alpha > 2.219
Mesh shift in HF dmu/dn = -0.00039 eV nm2
Softening shift in HF dmu/dn = -0.4351 eV nm2
Static sea screening factor = 2.650
Crude screened dmu/dn = 6.246 eV nm2
Rough intervalley exchange = -0.0813 eV nm2
Warping of band energy = +/-0.63 %
Bare EF = 0.0992 eV; kT/EF at 300 K = 0.261
Oxide field for this charge = 0.464 MV/cm
WELL: m = 0.067 me, kappa = 12.9, n = 2e+10 cm^-2
width = 10 nm, gate distance = 100 nm
aB* = 10.189 nm, rs = 3.916, kF = 0.03545 1/nm
g=2: kinetic 3.573, exchange -6.298, HF -2.725 eV nm2
g=1: kinetic 7.146, exchange -8.906, HF -1.760 eV nm2
Cq at g=2, HF = -5.880 uF/cm2
Correlation shift, g=2 (AMGB) = -1.117 eV nm2
Thickness shift: g=2 0.725, g=1 1.450 eV nm2
Gate-image exchange shift, g=2 = 0.0318 eV nm2
Gate geometric term = 140.272 eV nm2
C geometric 114.219, C total HF 116.482 nF/cm2
Bare EF = 0.7146 meV; kT/EF at 0.3 K = 0.0362
```
